# Breakdown density of a thick oxide film below the percolation threshold

A film of thickness $t$ and area $A$ breaks down when a connected cluster of traps joins its two electrodes. In a bulk crystal or glass such connections extend without limit above a critical trap density $N_c$. A film of finite thickness can be bridged at a lower density. This page derives that density, $N_\mathrm{BD}$, and the local slope of the breakdown distribution on a Weibull plot.

## Premises and conventions

All logarithms are natural, and $N$ is the number of traps per volume.

1. **Traps.** Each trap is a sphere of radius $r$. The centres are placed independently and uniformly, and spheres may overlap. Two traps are connected if their spheres overlap. Stress adds traps and removes none.
2. **Breakdown.** The film breaks down when a connected cluster first touches both electrodes. Such a cluster is called spanning.
3. **Correlation length.** For $N<N_c$ the model uses
$$\xi(N)=\xi_0\left(1-\frac{N}{N_c}\right)^{-\nu}. \tag{1}$$
The amplitude $\xi_0$ is an assumed parameter, and the exponent for three dimensions is assumed to be $\nu=$ 0.88.
4. **Lateral cells.** The area consists of $n=A/\xi^2$ statistically independent cells. Each cell contains one spanning cluster or none. The number $n$ is treated as continuous.
5. **Thickness.** Let $p(t)$ be the probability that a cell is spanned. It is continuous in $t$, lies between 0 and 1 for $t>0$, and is multiplicative: $p(t_1+t_2)=p(t_1)\,p(t_2)$. Its decay length is the same $\xi$ as in premise 3.

## Step 1: from critical volume fraction to critical density

The threshold for overlapping spheres is given here as a covered volume fraction $\phi_c$, so it must be converted to a density.

Let $v=\tfrac{4}{3}\pi r^3$ be the volume of one sphere. A point in the bulk is uncovered if no centre lies within a distance $r$ of it. With $NV$ centres in a large volume $V$, the probability of this is

$$\left(1-\frac{v}{V}\right)^{NV}\longrightarrow e^{-Nv}\qquad (V\to\infty).$$

The covered fraction is therefore $\phi=1-e^{-Nv}$. Setting $\phi=\phi_c$ gives

$$N_c=-\frac{\ln(1-\phi_c)}{v}. \tag{2}$$

The product $N_cv$ exceeds $\phi_c$, because overlapping volume is counted more than once in $N_cv$ and once in $\phi_c$.

## Step 2: the mean number of spanning clusters

By premise 5, $\ln p$ is an additive and continuous function of thickness. Such a function is linear. It is negative for $t>0$, so it can be written as $-t/\xi$, which identifies the decay length:

$$p=e^{-t/\xi}.$$

Each of the $n$ cells contributes $p$ to the mean number of spanning clusters. The mean for the whole film is

$$M=np=\frac{A}{\xi^2}\,e^{-t/\xi}. \tag{3}$$

The density enters twice. As $N$ rises, $\xi$ grows, which makes each cell easier to span but also reduces the number of cells. Both effects must be kept when (3) is differentiated.

## Step 3: from the mean number to the failure distribution

Let $F(N)$ be the probability that a film has broken down by the time its trap density reaches $N$. Since traps are never removed, a spanning cluster is never lost. Hence $F(N)$ equals the probability that at least one cell is spanned at density $N$. Independence of the cells gives

$$1-F=(1-p)^n .$$

For $0<p<1$, the series $-\ln(1-p)=p+p^2/2+p^3/3+\dots$ lies between $p$ and $p+p^2+p^3+\dots=p/(1-p)$. Multiplication by $n$ gives

$$M<-\ln(1-F)<\frac{M}{1-p}. \tag{4}$$

In the limit $p\to0$ at fixed $M$, both bounds coincide and

$$F=1-e^{-M}. \tag{5}$$

This limit is used from here on. The vertical coordinate of a Weibull plot is then

$$\ln[-\ln(1-F)]=\ln M .$$

The characteristic breakdown density $N_\mathrm{BD}$ is defined by $M=1$, or equivalently $F=1-1/e$.

## Step 4: solving for the breakdown density

Measure the thickness in correlation lengths:

$$y=\frac{t}{\xi}=\frac{t}{\xi_0}\left(1-\frac{N}{N_c}\right)^{\nu}. \tag{6}$$

Since $1/\xi^2=y^2/t^2$, equation (3) becomes

$$\ln M=\ln\frac{A}{t^2}+2\ln y-y. \tag{7}$$

Its derivative with respect to $y$ is $2/y-1$. As $N$ rises, $y$ falls. So $M$ rises with $N$, as a failure distribution requires, when $y>2$. The derivation is restricted to this range.

Setting $M=1$ gives an equation for the value $y_*$ at breakdown:

$$y_*-2\ln y_*=L,\qquad L=\ln\frac{A}{t^2},\qquad y_*>2. \tag{8}$$

**Existence and uniqueness.** For $y>2$ the left side has the positive derivative $1-2/y$. It rises from $2-2\ln2$ at $y=2$ to infinity. There is thus exactly one solution if $L>2-2\ln 2$, which means $A>e^2t^2/4$.

**Finding the root.** Iterate

$$y_{k+1}=L+2\ln y_k \tag{9}$$

from a starting value $2\le y_0<y_*$. In this interval $y-2\ln y<L$, so $y_{k+1}>y_k$. The right side of (9) increases with $y_k$ and equals $y_*$ at $y_k=y_*$, so no iterate passes $y_*$. The sequence rises, is bounded, and converges to the one fixed point available, $y_*$. If $L\ge2$, the choice $y_0=L$ is allowed, because $y_*=L+2\ln y_*>L$.

**Back to density.** Inverting (6) gives the relative distance from the threshold:

$$\delta\equiv1-\frac{N_\mathrm{BD}}{N_c}=\left(\frac{\xi_0y_*}{t}\right)^{1/\nu}. \tag{10}$$

At breakdown, (3) with $M=1$ states that $t/\xi_\mathrm{BD}=\ln(A/\xi_\mathrm{BD}^2)$, where $\xi_\mathrm{BD}=t/y_*$. Equation (10) can therefore also be written as

$$\boxed{\,1-\frac{N_\mathrm{BD}}{N_c}=\left[\frac{\xi_0}{t}\ln\frac{A}{\xi_\mathrm{BD}^2}\right]^{1/\nu}}. \tag{11}$$

The correlation length inside the logarithm is the one at breakdown, so (11) is implicit. Equations (8) and (10) are its solved form.

**Positive density.** A meaningful result needs $\delta<1$, or $y_*<t/\xi_0$. Since the left side of (8) increases for $y>2$, this is equivalent, for $t/\xi_0>2$, to

$$A<\xi_0^2\,e^{t/\xi_0}. \tag{12}$$

In words, formula (3) evaluated at $N=0$ must give fewer than one spanning cluster.

## Step 5: how the result scales with thickness and area

**Fixed shape.** If $A/t^2$ is held constant, then $L$ and $y_*$ are constant. Equation (10) gives

$$\delta\propto t^{-1/\nu}. \tag{13}$$

The breakdown density approaches $N_c$ from below as the film is enlarged in all three directions.

**Fixed area.** If $A$ is constant, differentiating (8) with respect to $\ln t$ gives

$$\left(1-\frac{2}{y_*}\right)\frac{dy_*}{d\ln t}=-2
\quad\Longrightarrow\quad
\frac{d\ln y_*}{d\ln t}=-\frac{2}{y_*-2}.$$

From (10), $\ln\delta=(\ln\xi_0+\ln y_*-\ln t)/\nu$. Therefore

$$\frac{d\ln\delta}{d\ln t}=-\frac1\nu\left(1+\frac{2}{y_*-2}\right)=-\frac{1}{\nu}\,\frac{y_*}{y_*-2}. \tag{14}$$

At fixed area the approach to $N_c$ is locally steeper than in (13). A thicker film then has a smaller ratio $A/t^2$, and by (8) this lowers $y_*$.

## Step 6: the local Weibull slope in density

The local slope with respect to trap density is

$$\beta_N=\frac{d\ln[-\ln(1-F)]}{d\ln N}=\frac{d\ln M}{d\ln N}.$$

Equation (6) gives

$$\frac{dy}{d\ln N}=-\nu y\,\frac{N}{N_c-N}.$$

Multiplying by $d\ln M/dy=2/y-1$ yields

$$\boxed{\,\beta_N=\nu\left(\frac{t}{\xi}-2\right)\frac{N}{N_c-N}}. \tag{15}$$

The term $t/\xi$ comes from the exponential in (3). The term $-2$ comes from the shrinking number of cells, $A/\xi^2$. The slope depends on $N$, so a straight line on the Weibull plot represents the distribution locally, as a tangent.

At the characteristic density, where $N_\mathrm{BD}/N_c=1-\delta$, the slope is

$$\beta_\mathrm{BD}=\nu\,(y_*-2)\,\frac{1-\delta}{\delta}. \tag{16}$$

The slope also sets the area dependence. Along the curve $M=1$, a change of area and the accompanying change of density must cancel in $\ln M$:

$$0=d\ln A+\beta_\mathrm{BD}\,d\ln N_\mathrm{BD}
\quad\Longrightarrow\quad
\frac{d\ln N_\mathrm{BD}}{d\ln A}=-\frac{1}{\beta_\mathrm{BD}}. \tag{17}$$

A larger film breaks down at a lower density, and a steep distribution makes this shift small.

## Step 7: other failure fractions

For a failure fraction $F$, put $m=-\ln(1-F)$. By (5), the corresponding density $N_F$ satisfies $M=m$. Dividing (3) by $m$ shows that this is the condition $M=1$ for a film of area $A/m$. Hence

$$y_F-2\ln y_F=\ln\frac{A}{m\,t^2},\qquad
N_F=N_c\left[1-\left(\frac{\xi_0y_F}{t}\right)^{1/\nu}\right], \tag{18}$$

with $2<y_F<t/\xi_0$. Small failure fractions thus follow from the same calculation with an enlarged area.

## Numerical illustration

Consider a model SiO$_2$ film with thickness $t=$ 10 nm, a square area of side 100 nm, and critical volume fraction $\phi_c=$ 0.29. The sphere radius is assumed to be $r=$ 0.5 nm and the correlation amplitude $\xi_0=$ 0.3 nm. The results below belong to this model.

**Threshold.** Equation (2) gives $N_cv=$ 0.342 and $N_c=$ 6.54 × 10²⁰ cm$^{-3}$.

**Root.** Here $L=$ 4.61. Starting from $y_0=L$, iteration (9) gives

| Step $k$ | $y_k$ |
|---|---|
| 0 | 4.61 |
| 1 | 7.66 |
| 2 | 8.68 |
| 3 | 8.93 |
| 4 | 8.98 |

The converged root is $y_*=$ 9.00, so $\xi_\mathrm{BD}=$ 1.11 nm. The root exceeds 2, and condition (12) is met.

**Breakdown density.** Equation (10) gives $\delta=$ 0.226. Therefore

- $N_\mathrm{BD}/N_c=$ 0.774;
- $N_\mathrm{BD}=$ 5.06 × 10²⁰ cm$^{-3}$;
- the covered volume fraction in the bulk at this density is $1-e^{-N_\mathrm{BD}v}=$ 0.233, below $\phi_c$.

**Check of the limit.** The film has $n=$ 8100 cells at breakdown, each spanned with probability $p=$ 1.23 × 10⁻⁴. By (4), replacing $-\ln(1-F)$ by $M$ causes an error of less than the fraction $p/(1-p)=$ 1.23 × 10⁻⁴ of $M$.

**Slope.** Equation (16) gives $\beta_\mathrm{BD}=$ 21.1. By (17), a small relative increase in area lowers $N_\mathrm{BD}$ by 0.0474 times that relative increase.

**Early failures.** For $F=$ 0.01, equation (18) gives $y_F=$ 14.6 and $N_F/N_c=$ 0.610. The local slope there is 17.3, smaller than at $N_\mathrm{BD}$. Extending the tangent from $N_\mathrm{BD}$ as a straight Weibull line would give $N_F/N_c=$ 0.623. In this model film the straight line therefore overestimates the density at which the chosen early fraction has failed.